# Resonant reflection of light by an excitonic monolayer: test program

```python
"""
Result under test: an excitonic monolayer in a uniform lossless host reflects
normally incident light with
    r(E) = (i G/2) / (E0 - E - i (G + g)/2),   R(E0) = (G / (G + g))**2,
so R(E0) -> 1 when the radiative width G dominates the other width g.
Symbols (energies in eV, lengths in nm):
    E0   exciton energy          G   radiative full width
    g    other full width = population loss + 2 * pure dephasing rate
    chi  sheet susceptibility = A / (E0 - E - i g/2), a length
    A    (interband dipole * pair wave function at zero distance)**2 / eps0
    n    refractive index of the host
Method: finite-difference Maxwell equations, explicit photon modes, and a
master equation are compared with the closed formulas.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigh
from scipy.optimize import brentq
from scipy.special import j0, erfcx

HBAR_C = const.hbar * const.c / const.e * 1e9       # eV nm
E2_OVER_EPS0 = const.e / const.epsilon_0 * 1e9      # eV nm
HBAR = const.hbar / const.e                         # eV s

# Rough parameters in the regime of cold, encapsulated MoSe2
E0 = 1.65
dipole = 0.25            # e nm, circular component
radius = 1.2             # nm, decay length of the pair wave function
n_host = 2.1
loss = 0.2e-3            # population loss width
deph2 = 0.3e-3           # twice the pure dephasing rate
other = loss + deph2

phi0_sq = 2 / (np.pi * radius**2)
A = E2_OVER_EPS0 * dipole**2 * phi0_sq
k0 = E0 / HBAR_C


def radiative_width(n1, n2):
    return 2 * k0 * A / (n1 + n2)


G = radiative_width(n_host, n_host)


def r_formula(E, g, n1=n_host, n2=n_host):
    width = radiative_width(n1, n2)
    t0 = 2 * n1 / (n1 + n2)
    return t0 * (E0 - E - 0.5j * g) / (E0 - E - 0.5j * (width + g)) - 1


def maxwell(E, g, n1=n_host, n2=n_host, n_mid=n_host, mid_nodes=0,
            half_nodes=100, sheet_nodes=1, chi_extra=0.0, h=0.05):
    """Finite-difference wave equation with exact outgoing boundaries.
    The exciton polarization has a fixed box profile over sheet_nodes nodes.
    A middle medium n_mid fills mid_nodes nodes on each side of the sheet."""
    k = E / HBAR_C
    idx = np.arange(-half_nodes, half_nodes + 1)
    z = idx * h
    eps = (n1**2 + (n_mid**2 - n1**2) * np.heaviside(idx + mid_nodes, 0.5)
           + (n2**2 - n_mid**2) * np.heaviside(idx - mid_nodes, 0.5))
    q1 = 2 * np.arcsin(k * n1 * h / 2) / h
    q2 = 2 * np.arcsin(k * n2 * h / 2) / h
    band = np.zeros((3, len(z)), complex)
    band[0, 1:] = -1
    band[2, :-1] = -1
    band[1] = 2 - (k * h)**2 * eps
    band[1, 0] -= np.exp(1j * q1 * h)
    band[1, -1] -= np.exp(1j * q2 * h)
    profile = (np.abs(idx) <= sheet_nodes // 2) / (sheet_nodes * h)
    rhs = np.zeros((len(z), 2), complex)
    incoming = np.exp(1j * q1 * z[0])
    rhs[0, 0] = incoming * (np.exp(-1j * q1 * h) - np.exp(1j * q1 * h))
    rhs[:, 1] = profile
    u, v = solve_banded((1, 1), band, rhs).T
    chi = A / (E0 - E - 0.5j * g) + chi_extra
    strength = (k * h)**2 * chi
    mean_field = h * (profile @ u) / (1 - strength * h * (profile @ v))
    field = u + strength * v * mean_field
    r = (field[0] - incoming) * np.exp(1j * q1 * z[0])
    t = field[-1] * np.exp(-1j * q2 * z[-1])
    return r, t, mean_field


# --- Pair wave function: Fourier transform, norm, and sum over momenta
def phi_k(k):
    return np.sqrt(8 * np.pi) * radius / (1 + (k * radius)**2)**1.5


for k in (0.3, 1.0, 2.5):
    direct = quad(lambda s: 2 * np.pi * s * j0(k * s) * np.sqrt(phi0_sq)
                  * np.exp(-s / radius), 0, 50 * radius, limit=400)[0]
    assert abs(direct - phi_k(k)) < 1e-6
norm = quad(lambda k: k * phi_k(k)**2 / (2 * np.pi), 0, np.inf)[0]
amplitude = quad(lambda k: k * phi_k(k) / (2 * np.pi), 0, np.inf)[0]
assert abs(norm - 1) < 1e-7
assert abs(amplitude**2 / phi0_sq - 1) < 1e-6

# --- Radiative width from decay into explicit photon modes of a long box
spacing = G / 5
box = 2 * np.pi * HBAR_C / (n_host * spacing)
mode_E = E0 + spacing * np.arange(-500, 501)
coupling = np.sqrt(A * mode_E / (n_host**2 * box))
H = np.diag(np.concatenate(([E0], mode_E)))
H[0, 1:] = coupling
H[1:, 0] = coupling
levels, vectors = eigh(H)
weights = vectors[0]**2


def survival(time):
    return abs(np.sum(weights * np.exp(-1j * (levels - E0) * time)))**2


G_modes = np.log(survival(1 / G) / survival(4 / G)) / (3 / G)
# the finite band of modes changes the rate by a few parts in a thousand
assert abs(G_modes / G - 1) < 0.01

# --- Complex reflection and transmission, equal and unequal indices
# tolerance: the formula freezes the photon wave number at E0
for n1, n2 in ((n_host, n_host), (1.0, 1.0), (1.0, n_host), (n_host, 1.45)):
    for detuning in (-3e-3, -0.6e-3, 0.0, 1e-3, 3e-3):
        r, t, _ = maxwell(E0 + detuning, other, n1, n2, n_mid=n2)
        assert abs(r - r_formula(E0 + detuning, other, n1, n2)) < 2e-3
        assert abs(t - 1 - r) < 1e-3
        absorbed = 1 - abs(r)**2 - n2 / n1 * abs(t)**2
        assert absorbed > 0

# --- Peak, full width at half maximum, and approach to unity
R0 = (G / (G + other))**2
T0 = (other / (G + other))**2
lost = 2 * G * other / (G + other)**2
r_num, t_num, _ = maxwell(E0, other)
R_num = abs(r_num)**2
assert abs(R_num - R0) < 1e-5
assert abs(abs(t_num)**2 - T0) < 1e-5
assert abs(1 - R_num - abs(t_num)**2 - lost) < 1e-5


def half_height(E):
    return abs(maxwell(E, other)[0])**2 - R_num / 2


fwhm = (brentq(half_height, E0, E0 + 0.02, xtol=1e-10)
        - brentq(half_height, E0 - 0.02, E0, xtol=1e-10))
assert abs(fwhm / (G + other) - 1) < 3e-3
G_from_spectrum = np.sqrt(R_num) * fwhm
assert abs(G_from_spectrum / G - 1) < 3e-3

ratios = (1.0, 0.1, 0.01, 0.001)
R_ratios = [abs(maxwell(E0, x * G)[0])**2 for x in ratios]
for x, value in zip(ratios, R_ratios):
    assert abs(value - 1 / (1 + x)**2) < 1e-5
assert abs((1 - R_ratios[-1]) / (2 * ratios[-1]) - 1) < 0.01
loss_scan = []
for x in (0.5, 0.8, 1.0, 1.25, 2.0):
    r, t, _ = maxwell(E0, x * G)
    loss_scan.append(1 - abs(r)**2 - abs(t)**2)
assert np.argmax(loss_scan) == 2 and abs(loss_scan[2] - 0.5) < 1e-5
g_99 = G * (1 / np.sqrt(0.99) - 1)
assert abs(abs(maxwell(E0, g_99)[0])**2 - 0.99) < 1e-5

# --- Finite host layers: vacuum / 30 nm / sheet / 30 nm / silica
stack = dict(n1=1.0, n2=1.45, mid_nodes=600, half_nodes=700)
r_ideal, _, field_ideal = maxwell(E0, 1e-4 * G, **stack)
_, _, field_lossy = maxwell(E0, other, **stack)
assert 0 < 1 - abs(r_ideal)**2 < 1e-3
assert abs(field_ideal) < 1e-2 * abs(field_lossy)
scan = np.linspace(E0 - 5e-3, E0 + 5e-3, 401)
R_stack = np.array([abs(maxwell(E, other, **stack)[0])**2 for E in scan])
stack_peak = R_stack.max()
stack_shift = scan[R_stack.argmax()] - E0
R_stack_far = abs(maxwell(E0 - 0.1, other, **stack)[0])**2

# --- Master equation: pure dephasing and the energy budget (meV units)
Gm, lm, dm = G * 1e3, loss * 1e3, deph2 * 1e3
size, drive = 7, 0.1
b = np.diag(np.sqrt(np.arange(1, size)), 1).astype(complex)
number, one = b.conj().T @ b, np.eye(size)
for detuning in (0.7, 0.0):
    ham = (detuning * number
           + np.sqrt(Gm / 2) * drive * (b + b.conj().T))
    liouville = -1j * (np.kron(ham, one) - np.kron(one, ham.T))
    for jump in (np.sqrt(Gm + lm) * b, np.sqrt(dm) * number):
        jj = jump.conj().T @ jump
        liouville += (np.kron(jump, jump.conj())
                      - 0.5 * (np.kron(jj, one) + np.kron(one, jj.T)))
    liouville[0] = one.reshape(-1)
    source = np.zeros(size**2, complex)
    source[0] = 1
    rho = np.linalg.solve(liouville, source).reshape(size, size)
    mean_b = np.trace(b @ rho)
    population = np.trace(number @ rho).real
    r_master = -1j * np.sqrt(Gm / 2) * mean_b / drive
    assert abs(r_master - r_formula(E0 - detuning * 1e-3, other)) < 1e-6
    glow = Gm * (population - abs(mean_b)**2) / drive**2
    heat = lm * population / drive**2
    budget = abs(r_master)**2 + abs(1 + r_master)**2 + glow + heat
    assert abs(budget - 1) < 1e-6
# the last pass of the loop was on resonance
glow_formula = 2 * deph2 * R0 / (G + loss)
assert abs(glow - glow_formula) < 1e-6

# --- Model estimates of some neglected effects
disorder_fwhm = 1.0e-3
sigma = disorder_fwhm / (2 * np.sqrt(2 * np.log(2)))


def gaussian(x):
    return np.exp(-0.5 * (x / sigma)**2) / (sigma * np.sqrt(2 * np.pi))


mean_response = quad(lambda x: gaussian(x) * (other / 2)
                     / ((other / 2)**2 + x**2), -8 * sigma, 8 * sigma,
                     points=[0], limit=300)[0]
closed = np.sqrt(np.pi / 2) / sigma * erfcx(other / (2 * np.sqrt(2) * sigma))
assert abs(mean_response / closed - 1) < 1e-6
S = G / 2 * mean_response
R_fine = (S / (1 + S))**2
R_patches = quad(lambda x: gaussian(x) * abs(r_formula(E0 + x, other))**2,
                 -8 * sigma, 8 * sigma, points=[0], limit=300)[0]
assert R_fine < R0 and R_patches < R0

warm_width = 35e-3
R_warm = abs(maxwell(E0, warm_width)[0])**2

thickness_nodes = 13
thickness = thickness_nodes * 0.05
R_thick = abs(maxwell(E0, other, sheet_nodes=thickness_nodes)[0])**2
assert abs(R_thick - R_num) < 1e-3
eps_background = 16.0
chi_background = (eps_background - n_host**2) * thickness
R_background = abs(maxwell(E0, other, chi_extra=chi_background)[0])**2

lattice = 0.33
cell = np.sqrt(3) / 2 * lattice**2
k_cut = np.sqrt((2 * np.pi)**2 / (2 * cell) / np.pi)
cut_amp = quad(lambda k: k * phi_k(k) / (2 * np.pi), 0, k_cut)[0]
G_cut = G * cut_amp**2 / phi0_sq
R_cut = (G_cut / (G_cut + other))**2

intensity = 100.0                                   # W/cm2
flux = intensity / (E0 * const.e)                   # photons / (cm2 s)
density = flux * population / drive**2 * HBAR * 1e3  # population per meV flux
coverage = density * 1e-14 * np.pi * radius**2
R_asym = abs(maxwell(E0, other, 1.0, n_host, n_mid=n_host)[0])**2
G_asym = radiative_width(1.0, n_host)

print(f"Exciton energy E0: {E0:.2f} eV")
print(f"Vacuum wavelength: {2 * np.pi / k0:.1f} nm")
print(f"Interband dipole: {dipole:.2f} e nm")
print(f"Pair decay length: {radius:.2f} nm")
print(f"Host index: {n_host:.2f}")
print(f"phi(0)^2: {phi0_sq:.4f} nm^-2")
print(f"e^2/eps0: {E2_OVER_EPS0:.3f} eV nm")
print(f"hbar c: {HBAR_C:.3f} eV nm")
print(f"Strength A: {A:.4f} eV nm")
print(f"Radiative width G, formula: {G * 1e3:.3f} meV")
print(f"Radiative width G, photon modes: {G_modes * 1e3:.3f} meV")
print(f"Radiative lifetime hbar/G: {HBAR / G * 1e12:.3f} ps")
print(f"Population-loss width: {loss * 1e3:.2f} meV")
print(f"Twice pure dephasing: {deph2 * 1e3:.2f} meV")
print(f"Other width g: {other * 1e3:.2f} meV")
print(f"Peak R, formula: {R0:.4f}")
print(f"Peak R, Maxwell solver: {R_num:.4f}")
print(f"Transmission at E0: {T0:.4f}")
print(f"Coherent loss at E0: {lost:.4f}")
print(f"  of it incoherent light (if emitted with width G): {glow:.4f}")
print(f"  of it population loss: {heat:.4f}")
print(f"FWHM of R, Maxwell solver: {fwhm * 1e3:.3f} meV")
print(f"G from sqrt(R)*FWHM: {G_from_spectrum * 1e3:.3f} meV")
for x, value in zip(ratios, R_ratios):
    print(f"Peak R, solver, at g/G = {x:g}: {value:.5f}")
print(f"g needed for R = 0.99: {g_99 * 1e6:.2f} ueV")
print(f"Vacuum above, host below: G = {G_asym * 1e3:.3f} meV")
print(f"Vacuum above, host below: R(E0) = {R_asym:.4f}")
print(f"Stack vacuum/30 nm/sheet/30 nm/silica, peak R: {stack_peak:.4f}")
print(f"Stack peak shift from E0: {stack_shift * 1e3:.3f} meV")
print(f"Stack R at 100 meV below E0: {R_stack_far:.4f}")
print(f"Stack 1-R(E0) at g = 1e-4 G: {1 - abs(r_ideal)**2:.2e}")
print(f"Disorder FWHM: {disorder_fwhm * 1e3:.2f} meV")
print(f"R(E0), fine-grained disorder (uniform field, no near fields): {R_fine:.4f}")
print(f"R(E0), large patches: {R_patches:.4f}")
print(f"Assumed other width at 300 K: {warm_width * 1e3:.0f} meV")
print(f"R(E0) at 300 K: {R_warm:.5f}")
print(f"Sheet thickness: {thickness:.2f} nm")
print(f"Change of R(E0) from thickness: {R_thick - R_num:.1e}")
print(f"Background permittivity: {eps_background:.0f}")
print(f"Change of R(E0) from background squeezed into zero thickness (not a real slab): {R_background - R_num:.1e}")
print(f"Lattice constant for zone cutoff: {lattice:.2f} nm")
print(f"G with zone cutoff: {G_cut * 1e3:.3f} meV")
print(f"Peak R with zone cutoff: {R_cut:.4f}")
print(f"Antiresonant amplitude G/(4 E0): {G / (4 * E0):.1e}")
print(f"Light intensity: {intensity:.0f} W/cm2")
print(f"Exciton density at E0 (without long-lived dark excitons): {density:.2e} cm^-2")
print(f"Covered area fraction: {coverage:.1e}")
print("all assertions hold")
```

Printed output:

```
Exciton energy E0: 1.65 eV
Vacuum wavelength: 751.4 nm
Interband dipole: 0.25 e nm
Pair decay length: 1.20 nm
Host index: 2.10
phi(0)^2: 0.4421 nm^-2
e^2/eps0: 18.095 eV nm
hbar c: 197.327 eV nm
Strength A: 0.5000 eV nm
Radiative width G, formula: 1.991 meV
Radiative width G, photon modes: 1.997 meV
Radiative lifetime hbar/G: 0.331 ps
Population-loss width: 0.20 meV
Twice pure dephasing: 0.30 meV
Other width g: 0.50 meV
Peak R, formula: 0.6388
Peak R, Maxwell solver: 0.6388
Transmission at E0: 0.0403
Coherent loss at E0: 0.3209
  of it incoherent light (if emitted with width G): 0.1750
  of it population loss: 0.1459
FWHM of R, Maxwell solver: 2.491 meV
G from sqrt(R)*FWHM: 1.991 meV
Peak R, solver, at g/G = 1: 0.25000
Peak R, solver, at g/G = 0.1: 0.82645
Peak R, solver, at g/G = 0.01: 0.98030
Peak R, solver, at g/G = 0.001: 0.99800
g needed for R = 0.99: 10.03 ueV
Vacuum above, host below: G = 2.697 meV
Vacuum above, host below: R(E0) = 0.8084
Stack vacuum/30 nm/sheet/30 nm/silica, peak R: 0.7764
Stack peak shift from E0: -0.225 meV
Stack R at 100 meV below E0: 0.2084
Stack 1-R(E0) at g = 1e-4 G: 1.18e-04
Disorder FWHM: 1.00 meV
R(E0), fine-grained disorder (uniform field, no near fields): 0.4358
R(E0), large patches: 0.5817
Assumed other width at 300 K: 35 meV
R(E0) at 300 K: 0.00290
Sheet thickness: 0.65 nm
Change of R(E0) from thickness: -8.6e-06
Background permittivity: 16
Change of R(E0) from background squeezed into zero thickness (not a real slab): 3.3e-06
Lattice constant for zone cutoff: 0.33 nm
G with zone cutoff: 1.607 meV
Peak R with zone cutoff: 0.5817
Antiresonant amplitude G/(4 E0): 3.0e-04
Light intensity: 100 W/cm2
Exciton density at E0 (without long-lived dark excitons): 1.82e+08 cm^-2
Covered area fraction: 8.2e-06
all assertions hold
```
